# Image-force correction to the Fowler-Nordheim exponent and its simple approximation

An electron in a metal gate faces a 3.7 eV barrier into SiO₂ at a field of 10 MV/cm. Its image force lowers the top of the barrier by 0.83 eV and raises the calculated tunnel current elevenfold. Yet someone who ignored the image force and read the barrier from the slope of a Fowler-Nordheim plot would find a value less than 1 % too low at low temperature. Why does the current change so much and the slope so little?

## 1. The triangular barrier

I use Rydberg atomic units, $\hbar=2m_0=e^2/2=1$, with $4\pi\varepsilon_0=1$. Let $\Phi$ be the barrier height above the emitter's Fermi level, $\mathcal F$ the uniform force on the electron, and $\mu$ its tunnelling mass divided by $m_0$. The kinetic energy is $p^2/\mu$, so at the Fermi energy the decay constant under a barrier $U(x)$ is $\sqrt{\mu U}$. In the WKB approximation the transmission varies as $e^{-G}$, with

$$G=2\int\sqrt{\mu U(x)}\,dx$$

taken between the turning points. For $U=\Phi-\mathcal Fx$,

$$G_0=2\sqrt\mu\int_0^{\Phi/\mathcal F}\sqrt{\Phi-\mathcal Fx}\,dx=\frac{4\sqrt\mu\,\Phi^{3/2}}{3\mathcal F}.$$

For the gate take $\mu=0.42$. With 1 Ry = 13.606 eV and $a_0=0.05292$ nm, $\Phi=3.7/13.606=0.2719$ and $\mathcal F=1\times0.05292/13.606=0.003889$. Hence $G_0=\tfrac43(0.6481)(0.1418)/0.003889\approx31.5$.

## 2. Adding the image force

Let the emitter be an ideal flat metal and the insulator have image constant $\kappa$. The electron at $x$ is attracted by its image at $-x$ with force $e^2/[\kappa(2x)^2]$. The work done against this force from $x$ to infinity is $e^2/(4\kappa x)=1/(2\kappa x)$, so

$$U(x)=\Phi-\mathcal Fx-\frac{1}{2\kappa x}.$$

Put $x=(\Phi/\mathcal F)s$. The image term becomes $\mathcal F/(2\kappa\Phi s)$, and therefore

$$U=\Phi\left(1-s-\frac{f}{4s}\right),\qquad f=\frac{2\mathcal F}{\kappa\Phi^2}.$$

The maximum lies at $s=\sqrt f/2$, where $U=\Phi(1-\sqrt f)$. Thus $\sqrt f$ is the fractional lowering of the top, and a barrier exists for $f<1$. With $\kappa=2.1$ the lowering is 0.828 eV, so $f=(0.828/3.7)^2=0.0501$.

Lowering the whole triangle by 0.828 eV would multiply $G_0$ by $(1-\sqrt f)^{3/2}=0.68$ and raise the current by about $e^{10}$. The true gain is far smaller, because the image term falls off along the path. To find it, write $G=G_0v(f)$. The prefactor of the scaled integral is $2\sqrt\mu\,\Phi^{3/2}/\mathcal F=\tfrac32G_0$, so

$$v(f)=\frac32\int_{s_-}^{s_+}\sqrt{1-s-\frac f{4s}}\,ds
=\frac32\int_{s_-}^{s_+}\sqrt{\frac{(s_+-s)(s-s_-)}{s}}\,ds.$$

The turning points solve $s^2-s+f/4=0$:

$$s_\pm=\frac{1\pm a}{2},\qquad a=\sqrt{1-f}.$$

## 3. Reduction to elliptic integrals

Substitute

$$s=s_+\Delta^2,\quad \Delta=\sqrt{1-m\sin^2\theta},\quad m=\frac{s_+-s_-}{s_+}=\frac{2a}{1+a}.$$

Then $s_+-s=s_+m\sin^2\theta$, $s-s_-=s_+m\cos^2\theta$ and $|ds|=2s_+m\sin\theta\cos\theta\,d\theta$. The square root equals $\sqrt{s_+}\,m\sin\theta\cos\theta/\Delta$, which gives

$$v=3s_+^{3/2}m^2J,\qquad J=\int_0^{\pi/2}\frac{\sin^2\theta\cos^2\theta}{\Delta}\,d\theta.$$

Define the complete elliptic integrals $K(m)=\int_0^{\pi/2}d\theta/\Delta$ and $E(m)=\int_0^{\pi/2}\Delta\,d\theta$, and let $T=\int_0^{\pi/2}\Delta^3d\theta$. Inserting $\sin^2\theta=(1-\Delta^2)/m$ in $J$ gives

$$m^2J=-(1-m)K+(2-m)E-T.$$

A second relation removes $T$. The product $\sin\theta\cos\theta\,\Delta$ vanishes at both limits, so its derivative integrates to zero:

$$0=\int_0^{\pi/2}(1-2\sin^2\theta)\Delta\,d\theta-mJ.$$

Replacing $\sin^2\theta$ again and multiplying by $m$ gives $m^2J=-(2-m)E+2T$. Twice the first relation plus the second is

$$3m^2J=(2-m)E-2(1-m)K.$$

Finally $2-m=1/s_+$ and $1-m=(1-a)/(1+a)=(1-a)/(2s_+)$, so

$$\boxed{v(f)=\sqrt{\frac{1+a}{2}}\,\bigl[E(m)-(1-a)K(m)\bigr]}$$

Here $m$ is the parameter, the square of the modulus.

At $f\to0$ we have $a\to1$, $m\to1$ and $E\to1$, while $(1-a)K\to0$ because $K$ diverges only logarithmically (section 5). Thus $v\to1$, the triangle. At $f=1$, $m=0$ and $E=K=\pi/2$, so $v=0$: the barrier has gone. WKB fails before that point, since it needs $G\gg1$.

Direct integration of the barrier in eV and nm tests the formula and its units. I used $(\Phi,F,\kappa,\mu)$ = (3.7, 1, 2.1, 0.42), (1, 0.5, 2.1, 1), (4.5, 5, 1, 1) and (2, 5, 2, 0.3), with $\Phi$ in eV and $F$ in V/nm. The largest relative deviation was about $10^{-11}$.

## 4. Two derivatives

The integrand of $v$ vanishes at the turning points, so moving them contributes nothing to the first derivative:

$$v'=-\frac3{16}\int_{s_-}^{s_+}\frac{ds}{\sqrt{s(s_+-s)(s-s_-)}}=-\frac{3K(m)}{8\sqrt{s_+}}.$$

The last step uses the same substitution, which turns the integrand into $2\,d\theta/(\sqrt{s_+}\Delta)$.

For the second derivative we need $dK/dm$. Differentiation gives

$$\frac{d}{d\theta}\frac{\sin\theta\cos\theta}{\Delta}=\frac{\Delta^4-(1-m)}{m\Delta^3}.$$

The left side integrates to zero, so $\int\Delta^{-3}d\theta=E/(1-m)$. Hence

$$\frac{dK}{dm}=\frac12\int_0^{\pi/2}\frac{\sin^2\theta}{\Delta^3}d\theta=\frac{E-(1-m)K}{2m(1-m)}.$$

From $da/df=-1/(2a)$ follow $dm/df=-1/[a(1+a)^2]$ and

$$\frac{dK}{df}=-\frac{E-(1-m)K}{4a^2(1-a)},\qquad
\frac{d}{df}\frac1{\sqrt{s_+}}=\frac{1}{4a(1+a)\sqrt{s_+}}.$$

The product rule now gives

$$v''=\frac{3}{32\sqrt{s_+}}\left[\frac{E-(1-m)K}{a^2(1-a)}-\frac{K}{a(1+a)}\right]
=\frac{3\,[E-(1-a)K]}{32\sqrt{s_+}\,a^2(1-a)}.$$

In the last step the coefficient of $-K$, over the common denominator, is $(1-a)/(1+a)+a(1-a)/(1+a)=1-a$. The bracket is $v/\sqrt{s_+}$, and $2s_+=1+a$, so

$$v''=\frac{3v}{16a^2(1-a^2)}=\frac{3v}{16f(1-f)}.$$

Finite differences of the integral for $v$ at $f=0.2$, 0.5 and 0.8 agree with this equation within one part in a thousand.

## 5. The weak-field limit and the barrier top

For small $f$, set $\varepsilon^2=1-m$ and $\varphi=\pi/2-\theta$:

$$K=\int_0^{\pi/2}\frac{d\varphi}{\sqrt{\sin^2\varphi+\varepsilon^2\cos^2\varphi}}.$$

Split the range at $\eta$ with $\varepsilon\ll\eta\ll1$. The inner part tends to $\int_0^\eta d\varphi/\sqrt{\varphi^2+\varepsilon^2}\to\ln(2\eta/\varepsilon)$, and the outer part to $\int_\eta^{\pi/2}d\varphi/\sin\varphi\to\ln(2/\eta)$. Their sum is $\ln(4/\varepsilon)$. Since $1-m=f/(1+a)^2\to f/4$, we have $K\to\frac12\ln(64/f)$ and

$$v'\to-\frac3{16}\ln\frac{64}{f}.$$

Integrating from $v(0)=1$ gives

$$v=u+O(f^2\ln f),\qquad u=1-Cf+\frac3{16}f\ln f,$$

$$C=\frac3{16}(1+6\ln2)=0.96729.$$

The order of the remainder follows from the differential equation: $v''=3/(16f)+O(\ln f)$, integrated twice.

At the barrier top $K=\pi/2$ and $s_+=1/2$, so $v'(1)=-3\pi/(8\sqrt2)=-0.83304$.

Now consider the proposed approximation,

$$w=1-f+\frac f6\ln f.$$

Its coefficients, 1 and 1/6, differ from 0.96729 and 3/16, so it is not the small-$f$ expansion. It is an interpolation. Any function $1-f+qf\ln f$ has the correct values at $f=0$ and $f=1$. Its slope at $f=1$ is $-1+q$, and matching $v'(1)$ requires $q=0.16696$, very close to $1/6=0.16667$.

## 6. How good is the approximation?

Let $\delta=w-v$. Since $w''=1/(6f)$,

$$\delta''=\frac{1}{48f}\left[8-\frac{9v}{1-f}\right].$$

Because $v(1)=0$, the ratio $v/(1-f)$ is the mean of $-v'$ over the interval from $f$ to 1. As $v''>0$, $-v'$ falls with $f$, and so does this mean, from 1 at $f=0$ to 0.833 at $f=1$. The bracket therefore changes sign once, from negative to positive.

On the upper, convex part, $\delta$ lies above its tangent at $f=1$. There $\delta=0$ and $\delta'=-5/6+0.83304=-0.0003$, so that tangent is positive for $f<1$. On the lower, concave part, $\delta$ lies above the chord from zero to a positive value. Hence $w>v$ throughout $0<f<1$: the approximation overestimates the exponent and underestimates the current.

A scan of $0.001\le f\le0.999$ puts the largest difference at 0.0024, near $f=0.18$. The largest error relative to $v$ is 0.33 %, near $f=0.30$.

The current feels $G_0\delta$, not $\delta$. The product

$$G_0f=\frac{8\sqrt\mu}{3\kappa\sqrt\Phi}$$

does not contain the field, so $G_0\delta=(G_0f)(\delta/f)$. To see how $\delta/f$ behaves, let $h=f\delta'-\delta$, so that $(\delta/f)'=h/f^2$ and $h'=f\delta''$. Thus $h$ starts at zero, first falls, then rises to $h(1)=\delta'(1)<0$. It is negative throughout, and $\delta/f$ decreases with $f$. At fixed barrier, mass and image constant, the relative error of the current therefore grows as the field falls, although $w$ itself approaches $v$.

The true expansion $u$ also lies above $v$. Indeed $(v-u)''=\frac{3}{16f}[v/(1-f)-1]<0$, while $v-u$ and its slope vanish at $f\to0$. Comparing the two approximations,

$$u-w=f\left[1-C+\tfrac1{48}\ln f\right],$$

so $u$ is the better one below $f=e^{-48(1-C)}=0.208$. Above that, $w$ is better. At $f=0.6$, for instance, $v=0.348$, $w=0.349$ and $u=0.362$.

## 7. The gate, and the answer to the opening question

For the gate $v=0.92324$, so

$$G=31.507\times0.92324=29.09,\qquad e^{G_0-G}=e^{2.418}=11.2.$$

The approximation gives $w=0.92492$ and a gain of 10.7. Its current is 5.2 % below the one obtained with $v$. The expansion gives $u=0.92343$; its exponent error, $31.5\times0.00019=0.006$, means a current about 0.6 % too low.

The weak-field form explains the size of the gain:

$$G_0-G\approx(G_0f)\left[C-\frac3{16}\ln f\right],\qquad G_0f=1.578.$$

The leading part of the correction to $G$ is independent of field, apart from a logarithm. The gain varies as $F^{-0.30}$, since $1.578\times3/16=0.30$:

| Field (MV/cm) | $G$ | Gain | Current error of $w$ |
|---|---|---|---|
| 6 | 49.9 | 13.0 | −6.5 % |
| 8 | 36.9 | 12.0 | −5.8 % |
| 10 | 29.1 | 11.2 | −5.2 % |
| 12 | 23.9 | 10.7 | −4.7 % |

A Fowler-Nordheim plot shows $\ln(J/F^2)$ against $1/F$. If the slow variation of the prefactor is neglected, its slope is $-dG/d(1/\mathcal F)$. With $G=Bv/\mathcal F$, $B=\frac43\sqrt\mu\,\Phi^{3/2}$ and $f\propto\mathcal F$,

$$\frac{dG}{d(1/\mathcal F)}=B\,(v-fv').$$

A term of $v$ linear in $f$ cancels in $v-fv'$. It shifts the plot vertically without tilting it. The term $\frac3{16}f\ln f$ leaves $-\frac3{16}f$, so the slope factor is $1-\frac3{16}f$ to leading order; $w$ gives $1-f/6$. At 10 MV/cm the full factor is 0.9908, against 0.9917 from $w$. With the mass held fixed, the barrier read without the image force is $3.7\times0.9908^{2/3}=3.68$ eV. At 300 K the thermal enhancement of the current, which also varies with the field, lowers this reading to about 3.64 eV. The image force moves the plot up by a factor of eleven and tilts it by 1 %.

## 8. What a real gate changes

The example resembles unwanted electron injection from a TiN gate through the SiO₂ blocking oxide of a charge-trap cell during erase. The barrier, mass and image constant are rough typical values, and 10 MV/cm is a high field, close to breakdown for many oxides. The electron leaves the barrier at 3.65 nm, inside the 7 nm oxide. If the exit point lay beyond the oxide, tunnelling would be direct and this $G$ would not apply. If the transverse energy is taken to be unchanged at the interface, a free-electron supply with unit WKB prefactor gives $3\times10^{-5}$ A/cm² at 300 K. At that rate 1 C/cm², a round figure for a heavy wear-out charge, takes about $4\times10^4$ s. Trapped charge, which would change the field in a real cell, is left out.

Several assumptions matter more than the 5 % error of $w$. Each is varied here with the other inputs fixed.

- **Lattice response.** Since $G_0\propto\Phi^{3/2}$ and $f\propto\Phi^{-2}$, $-\partial G/\partial E=(3G_0/2\Phi)(v-\frac43fv')=12.9$ per eV. Half of this times $\hbar$ is the integral of $dx$ over the under-barrier speed, a traversal time of 4.3 fs. The corresponding energy $\hbar/\tau=0.155$ eV is comparable with the highest optical phonon energies of SiO₂, roughly 0.15 eV. The lattice may thus respond in part. Using the static constant 3.9 instead of 2.1 multiplies the current by 0.36.
- **Atomic distances.** The inner turning point is at 0.047 nm, where a continuum image law has no justification. Replacing $x$ by $x+0.1$ nm in the image term multiplies the current by 0.40.
- **Band structure.** A mass of 0.50 multiplies $e^{-G}$ by 0.07, and the 300 K current, whose prefactor also changes, by 0.06. Two-band dispersion with a 9 eV gap multiplies $e^{-G}$ by 29, and the 300 K current by about 43, if 0.42 is the band-edge mass. A mass fitted to the slope of a Fowler-Nordheim plot with the parabolic formula already absorbs most of this effect.
- **Far electrode.** A metal at 7 nm would raise the current by 14 %. A charge-trap stack has a nitride there, with a weaker image.
- **Temperature.** The current is 1.22 times its zero-temperature value at 300 K and 1.33 times at 358 K.

A numerical wave solution, with the mass changing from 1 to $\mu$ where the potential meets the band bottom (at $x=0$ without the image force) and a free-electron metal band 5 eV deep, gives transmissions of $1.93\,e^{-G_0}$ without and $1.90\,e^{-G}$ with the image force. At this depth the prefactors nearly cancel, and the gain is 11.0 instead of 11.2. The cancellation is not general: the gain is 12.8 for a band 2 eV deep and 9.0 for one 12 eV deep. It also depends on where the mass changes: with the step at $x=0$ and the image term cut off at the band bottom, the gain is 14.5, 12.4 and 9.5 for depths of 2, 5 and 12 eV. For this barrier, either placement and band depths from 2 to 12 eV, the gain from the wave solution thus stays within about 30 % of the WKB value. The image law itself is the weaker link: the first of the changes listed above reduces the elevenfold gain to 4.1, and the second, taken alone, reduces it to 4.5. The numerical output below lists the remaining values.

## Table of computed values

```
GENERAL RESULTS (dimensionless)
largest rel. deviation, formula vs barrier integral 9.8e-12
small-f coefficient of -f: 0.96729; of f ln f: 0.1875
slope v'(1) = -0.83304; matching q = 0.16696
max of w-v: 0.00238 at f = 0.176
max of (w-v)/v: 0.332 % at f = 0.295
two-term expansion better than w below f = 0.2080
f, v, w, two-term expansion:
  0.01 0.98168 0.98232 0.98169
  0.05 0.92336 0.92504 0.92355
  0.10 0.85944 0.86162 0.86010
  0.20 0.74399 0.74635 0.74619
  0.40 0.53720 0.53891 0.54436
  0.60 0.34804 0.34892 0.36216
  0.80 0.16999 0.17025 0.19270
EXAMPLE: metal gate on SiO2, rough typical inputs
barrier 3.7 eV, field 10 MV/cm, mass 0.42
image constant 2.1, oxide 7.0 nm
f = 0.05009, v = 0.92324, w = 0.92492, expansion 0.92343
turning points 0.0469 nm and 3.653 nm
lowering of barrier top 0.828 eV
G0 = 31.507, G = 29.088, G0-G = 2.418, G0*f = 1.5781
current gain exp(G0-G) = 11.23
same gain with w = 10.65
slope factor 0.99076; 1-f/6 = 0.99165
barrier from plot without image 3.677 eV
field MV/cm, f, v, G, gain, current error of w in %:
     6 0.0301 0.9511 49.94 13.03 -6.54
     8 0.0401 0.9369 36.90 11.98 -5.75
    10 0.0501 0.9232 29.09 11.23 -5.15
    12 0.0601 0.9099 23.89 10.65 -4.67
NEGLECTED EFFECTS: change of G, factor on current
  image constant 3.9: +1.019, 0.361
  image softened by 0.1 nm: +0.913, 0.401
  metal as far electrode: -0.133, 1.14
  two-band dispersion, gap 9.0 eV: -3.357, 28.7
  mass 0.50: +2.650, 0.0707
-dG/dE = 12.942 per eV
traversal time 4.26 fs, hbar/time 0.155 eV
J at 0 K 2.19e-05 A/cm2, at 300 K 2.66e-05 A/cm2
J(300 K)/J(0) = 1.217, J(358 K)/J(0) = 1.328
time to pass 1 C/cm2 at 300 K: 3.76e+04 s
wave solution, metal band depth 5.0 eV:
  D*exp(G0), no image: 1.932
  D*exp(G), with image: 1.899
  current gain from waves: 11.04
```
